# Velocity reflection for unequal masses in reverse nonequilibrium molecular dynamics: verification in Python

```python
"""
Reverse nonequilibrium molecular dynamics with unequal masses.
Result under test: for atom i (cold slab) and atom j (hot slab), the reflection
    v_i' = 2V - v_i,  v_j' = 2V - v_j,  V = (m_i v_i + m_j v_j)/(m_i + m_j)
conserves momentum and kinetic energy, and gives atom j the energy 2 mu V.u,
with mu = m_i m_j/(m_i + m_j) and u = v_i - v_j.
Plain exchange of velocities changes the momentum by (m_i-m_j)(v_j-v_i) and
the kinetic energy by (m_i-m_j)(v_j^2-v_i^2)/2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def reflect(m_i, v_i, m_j, v_j):
    centre = (m_i * v_i + m_j * v_j) / (m_i + m_j)
    return 2 * centre - v_i, 2 * centre - v_j


def transfer_formula(m_i, v_i, m_j, v_j):
    total = m_i + m_j
    centre = (m_i * v_i + m_j * v_j) / total
    return 2 * m_i * m_j / total * np.dot(centre, v_i - v_j)


def plain_momentum_formula(m_i, v_i, m_j, v_j):
    return (m_i - m_j) * (v_j - v_i)


def plain_energy_formula(m_i, v_i, m_j, v_j):
    return 0.5 * (m_i - m_j) * (np.dot(v_j, v_j) - np.dot(v_i, v_i))


def kinetic(mass, velocity):
    return 0.5 * mass * np.dot(velocity, velocity)


# --- One dimension: solve the two conservation laws symbolically ---
m1, m2 = sp.symbols("m1 m2", positive=True)
w1, w2, a = sp.symbols("w1 w2 a", real=True)
b = (m1 * w1 + m2 * w2 - m1 * a) / m2
energy_condition = sp.factor(m1 * a**2 + m2 * b**2 - m1 * w1**2 - m2 * w2**2)
roots = sp.solve(energy_condition, a)
reflected_1d = reflect(m1, w1, m2, w2)[0]
assert len(roots) == 2
for expected in (w1, reflected_1d):
    assert any(sp.simplify(root - expected) == 0 for root in roots)

# --- Three dimensions: random pairs, definitions against formulas ---
rng = np.random.default_rng(11)
for _ in range(300):
    mi, mj = rng.uniform(0.5, 5.0, 2)
    vi, vj, ri, rj = rng.normal(size=(4, 3))
    ni, nj = reflect(mi, vi, mj, vj)
    p_old = mi * vi + mj * vj
    k_old = kinetic(mi, vi) + kinetic(mj, vj)
    assert np.allclose(mi * ni + mj * nj, p_old, atol=1e-11)
    assert abs(kinetic(mi, ni) + kinetic(mj, nj) - k_old) < 1e-10
    gain = kinetic(mj, nj) - kinetic(mj, vj)
    assert abs(gain - transfer_formula(mi, vi, mj, vj)) < 1e-10
    # plain exchange
    dp = mi * vj + mj * vi - p_old
    dk = kinetic(mi, vj) + kinetic(mj, vi) - k_old
    assert np.allclose(dp, plain_momentum_formula(mi, vi, mj, vj), atol=1e-11)
    assert abs(dk - plain_energy_formula(mi, vi, mj, vj)) < 1e-10
    # equal speeds: plain exchange keeps the energy but not the momentum
    same = vj * np.linalg.norm(vi) / np.linalg.norm(vj)
    dk_same = (kinetic(mi, same) + kinetic(mj, vi)
               - kinetic(mi, vi) - kinetic(mj, same))
    dp_same = mi * same + mj * vi - mi * vi - mj * same
    assert abs(dk_same) < 1e-10 and np.linalg.norm(dp_same) > 1e-10
    # equal masses: reflection is plain exchange
    ei, ej = reflect(mi, vi, mi, vj)
    assert np.allclose(ei, vj) and np.allclose(ej, vi)
    # a rotated relative velocity is also allowed in three dimensions
    rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    u_new = rotation @ (vi - vj)
    centre = p_old / (mi + mj)
    qi = centre + mj / (mi + mj) * u_new
    qj = centre - mi / (mi + mj) * u_new
    assert np.allclose(mi * qi + mj * qj, p_old, atol=1e-11)
    assert abs(kinetic(mi, qi) + kinetic(mj, qj) - k_old) < 1e-10
    # angular momentum changes because the atoms are apart
    dl = np.cross(ri, mi * (ni - vi)) + np.cross(rj, mj * (nj - vj))
    mu = mi * mj / (mi + mj)
    assert np.allclose(dl, -2 * mu * np.cross(ri - rj, vi - vj), atol=1e-10)
    # velocity-space volume, from the map acting on unit vectors
    columns = []
    for unit in np.eye(6):
        columns.append(np.concatenate(reflect(mi, unit[:3], mj, unit[3:])))
    assert abs(abs(np.linalg.det(np.array(columns).T)) - 1) < 1e-10

# --- Inputs of the silicon-germanium example ---
mass_si_u, mass_ge_u = 28.09, 72.63
u_kg = const.atomic_mass
m_si, m_ge = mass_si_u * u_kg, mass_ge_u * u_kg
temperature = 300.0
kT = const.k * temperature

# --- Anharmonic periodic chain, reduced units, alternating masses ---
N_CHAIN, SLAB, HOT = 64, 8, 32
NEXT = np.roll(np.arange(N_CHAIN), -1)
PREV = np.roll(np.arange(N_CHAIN), 1)
DT, INTERVAL, KT_CHAIN = 0.02, 500, 0.2
chain_mass = np.tile([1.0, m_ge / m_si], N_CHAIN // 2)


def bond_tension(x):
    r = x[NEXT] - x
    return r + r * r * r


def chain_energy(x, v):
    r = x[NEXT] - x
    return np.sum(0.5 * chain_mass * v**2 + 0.5 * r**2 + 0.25 * r**4)


def hot_slab_energy(x, v):
    s = slice(HOT, HOT + SLAB)
    r = np.diff(x[s])
    return (np.sum(0.5 * chain_mass[s] * v[s]**2)
            + np.sum(0.5 * r**2 + 0.25 * r**4))


def advance(x, v, steps):
    """Velocity Verlet; also returns work done on the hot slab and sum of m v^2."""
    first, last = HOT, HOT + SLAB - 1
    tension = bond_tension(x)
    accel = (tension - tension[PREV]) / chain_mass
    work, twice_kinetic = 0.0, np.zeros(N_CHAIN)
    for _ in range(steps):
        v = v + 0.5 * DT * accel
        shift = DT * v
        x = x + shift
        new_tension = bond_tension(x)
        accel = (new_tension - new_tension[PREV]) / chain_mass
        v = v + 0.5 * DT * accel
        work += 0.5 * (tension[last] + new_tension[last]) * shift[last]
        work -= 0.5 * (tension[first - 1] + new_tension[first - 1]) * shift[first]
        twice_kinetic += chain_mass * v * v
        tension = new_tension
    return x, v, work, twice_kinetic


def run_chain(rule, exchanges):
    generator = np.random.default_rng(5)
    v = generator.normal(size=N_CHAIN) * np.sqrt(2 * KT_CHAIN / chain_mass)
    v -= np.sum(chain_mass * v) / np.sum(chain_mass)
    x, v, _, _ = advance(np.zeros(N_CHAIN), v, 10000)
    out = dict(e0=chain_energy(x, v), s0=hot_slab_energy(x, v), pumped=0.0,
               work=0.0, dk=0.0, dp=0.0, skipped=0)
    profile, samples = np.zeros(N_CHAIN), 0
    for event in range(exchanges):
        i = int(np.argmax(np.abs(v[:SLAB])))
        j = HOT + int(np.argmin(np.abs(v[HOT:HOT + SLAB])))
        pair = (chain_mass[i], v[i], chain_mass[j], v[j])
        if rule == "reflect":
            gain = transfer_formula(*pair)
            if gain > 0:
                v[i], v[j] = reflect(*pair)
                out["pumped"] += gain
            else:
                out["skipped"] += 1
        else:
            out["dk"] += plain_energy_formula(*pair)
            out["dp"] += plain_momentum_formula(*pair)
            v[i], v[j] = pair[3], pair[1]
        x, v, work, twice_kinetic = advance(x, v, INTERVAL)
        out["work"] += work
        if event >= exchanges // 2:
            profile += twice_kinetic
            samples += INTERVAL
    out["e1"], out["s1"] = chain_energy(x, v), hot_slab_energy(x, v)
    out["p1"] = np.sum(chain_mass * v)
    profile /= samples
    out["t_cold"] = np.mean(profile[:SLAB])
    out["t_hot"] = np.mean(profile[HOT:HOT + SLAB])
    return out


N_REFLECT, N_PLAIN = 200, 40
good = run_chain("reflect", N_REFLECT)
bad = run_chain("plain", N_PLAIN)
drift_good = (good["e1"] - good["e0"]) / good["e0"]
drift_bad = (bad["e1"] - bad["e0"]) / bad["e0"]
# Verlet energy ripple is of order (frequency*DT)^2, well below these limits
assert abs(drift_good) < 1e-3
assert abs(good["p1"]) < 1e-9
balance = good["pumped"] + good["work"] - (good["s1"] - good["s0"])
assert abs(balance) < 0.01 * good["pumped"]
outflow_ratio = -good["work"] / good["pumped"]
assert abs(outflow_ratio - 1) < 0.1  # finite run: slab storage remains
assert good["t_hot"] > good["t_cold"]
assert drift_bad > 0.1
assert abs(bad["e1"] - bad["e0"] - bad["dk"]) < 0.02 * abs(bad["dk"])
assert abs(bad["p1"] - bad["dp"]) < 1e-8 and abs(bad["p1"]) > 1e-3

# --- Worked pair: fast Si in the cold slab, slow Ge in the hot slab ---
v_si = np.array([900.0, 200.0, -100.0])
v_ge = np.array([100.0, -50.0, 50.0])
centre = (m_si * v_si + m_ge * v_ge) / (m_si + m_ge)
new_si, new_ge = reflect(m_si, v_si, m_ge, v_ge)
k_si, k_ge = kinetic(m_si, v_si), kinetic(m_ge, v_ge)
k_si_new, k_ge_new = kinetic(m_si, new_si), kinetic(m_ge, new_ge)
transfer = k_ge_new - k_ge
assert transfer > 0
assert abs(transfer / transfer_formula(m_si, v_si, m_ge, v_ge) - 1) < 1e-10
plain_dp = m_si * v_ge + m_ge * v_si - m_si * v_si - m_ge * v_ge
plain_dk = kinetic(m_si, v_ge) + kinetic(m_ge, v_si) - k_si - k_ge

# --- Counterexample: Si faster and more energetic, yet heat goes backwards ---
c_si, c_ge = 400.0, -200.0
c_new_si, c_new_ge = reflect(m_si, c_si, m_ge, c_ge)
c_gain = kinetic(m_ge, c_new_ge) - kinetic(m_ge, c_ge)
assert abs(c_si) > abs(c_ge) and kinetic(m_si, c_si) > kinetic(m_ge, c_ge)
assert c_gain < 0

# --- Cell, flux and neglected effects ---
side, length, interval = 5e-9, 40e-9, 0.5e-12
atom_density, conductivity = 47e27, 2.0
atoms = atom_density * side**2 * length
flux = transfer / (2 * side**2 * interval)
gradient = flux / conductivity
drop = gradient * length / 2
heating = plain_dk / (3 * atoms * const.k) / interval
cell_mass = atoms * 0.5 * (m_si + m_ge)
velocity_kick = np.linalg.norm(plain_dp) / cell_mass

mode_frequency, time_step, free_path = 15e12, 1e-15, 200e-9
quantum_x = const.h * mode_frequency / kT
heat_factor = quantum_x**2 * np.exp(quantum_x) / np.expm1(quantum_x)**2


def planck_energy(temp):
    quantum = const.h * mode_frequency
    return quantum / np.expm1(quantum / (const.k * temp))


slope = (planck_energy(temperature + 0.1) - planck_energy(temperature - 0.1)) / 0.2
assert abs(slope / const.k / heat_factor - 1) < 1e-5

phase_step = 2 * np.pi * mode_frequency * time_step
ripple = phase_step**2 / 4
position, speed, energies = 1.0, 0.0, []
for _ in range(2000):
    speed -= 0.5 * phase_step * position
    position += phase_step * speed
    speed -= 0.5 * phase_step * position
    energies.append(0.5 * (position**2 + speed**2))
measured_ripple = (max(energies) - min(energies)) / 0.5
assert abs(measured_ripple / ripple - 1) < 0.02


def vec(values):
    return "(" + ", ".join(f"{value:.1f}" for value in values) + ")"


eV = const.e
print(f"Si mass, Ge mass: {mass_si_u:.2f}, {mass_ge_u:.2f} u")
print(f"reduced mass: {m_si*m_ge/(m_si+m_ge)/u_kg:.3f} u")
print(f"temperature, kT: {temperature:.0f} K, {kT/eV:.5f} eV")
print(f"Si velocity before: {vec(v_si)} m/s")
print(f"Ge velocity before: {vec(v_ge)} m/s")
print(f"centre-of-mass velocity: {vec(centre)} m/s")
print(f"relative velocity: {vec(v_si - v_ge)} m/s")
print(f"Si velocity after reflection: {vec(new_si)} m/s")
print(f"Ge velocity after reflection: {vec(new_ge)} m/s")
print(f"Si kinetic energy before, after: {k_si/eV:.5f}, {k_si_new/eV:.5f} eV")
print(f"Ge kinetic energy before, after: {k_ge/eV:.5f}, {k_ge_new/eV:.5f} eV")
print(f"pair kinetic energy: {(k_si+k_ge)/eV:.5f} eV")
print(f"energy moved to hot slab: {transfer/eV:.5f} eV = {transfer:.4e} J")
print(f"plain exchange, momentum error: {vec(plain_dp/u_kg)} u m/s")
print(f"plain exchange, energy error: {plain_dk/eV:.5f} eV")
print(f"counterexample Si, Ge before: {c_si:.1f}, {c_ge:.1f} m/s")
print(f"counterexample Si, Ge after: {c_new_si:.1f}, {c_new_ge:.1f} m/s")
print(f"counterexample Si energy before: {kinetic(m_si, c_si)/eV:.5f} eV")
print(f"counterexample Ge energy before: {kinetic(m_ge, c_ge)/eV:.5f} eV")
print(f"counterexample energy to hot slab: {c_gain/eV:.5f} eV")
print(f"cell side, length: {side*1e9:.0f}, {length*1e9:.0f} nm")
print(f"rough atom density: {atom_density*1e-27:.0f} per nm^3")
print(f"atoms in cell: {atoms:.0f}")
print(f"exchange interval: {interval*1e12:.1f} ps")
print(f"heat flux on each side: {flux:.3e} W/m^2")
print(f"rough assumed conductivity: {conductivity:.1f} W/(m K)")
print(f"temperature gradient: {gradient*1e-9:.3f} K/nm")
print(f"hot-to-cold temperature drop: {drop:.2f} K")
print(f"plain exchange, cell heating rate: {heating*1e-9:.1f} K/ns")
print(f"plain exchange, cell velocity kick: {velocity_kick:.4f} m/s")
print(f"rough optical frequency: {mode_frequency*1e-12:.0f} THz")
print(f"optical quantum / kT: {quantum_x:.3f} (no unit)")
print(f"quantum/classical mode heat capacity: {heat_factor:.3f} (no unit)")
print(f"time step: {time_step*1e15:.0f} fs")
print(f"relative energy ripple of mode: {ripple:.5f} (no unit)")
print(f"rough phonon mean free path: {free_path*1e9:.0f} nm")
print(f"free path / slab distance: {free_path/(length/2):.1f} (no unit)")
print(f"energy kick / kT: {transfer/kT:.2f} (no unit)")
print(f"chain atoms, atoms per slab: {N_CHAIN}, {SLAB}")
print(f"chain reflection attempts, skipped: {N_REFLECT}, {good['skipped']}")
print(f"chain reflection, relative energy drift: {drift_good:.2e}")
print(f"chain reflection, final momentum: {good['p1']:.1e} reduced")
print(f"chain pumped energy: {good['pumped']:.3f} reduced")
print(f"chain outflow / pumped energy: {outflow_ratio:.4f} (no unit)")
print(f"chain kT hot, cold: {good['t_hot']:.4f}, {good['t_cold']:.4f} reduced")
print(f"chain plain exchanges: {N_PLAIN}")
print(f"chain plain, relative energy drift: {drift_bad:.3f} (no unit)")
print(f"chain plain, energy rise: {bad['e1']-bad['e0']:.3f} reduced")
print(f"chain plain, summed energy formula: {bad['dk']:.3f} reduced")
print(f"chain plain, final momentum: {bad['p1']:.3f} reduced")
print("checks complete")
```

Output:

```
Si mass, Ge mass: 28.09, 72.63 u
reduced mass: 20.256 u
temperature, kT: 300 K, 0.02585 eV
Si velocity before: (900.0, 200.0, -100.0) m/s
Ge velocity before: (100.0, -50.0, 50.0) m/s
centre-of-mass velocity: (323.1, 19.7, 8.2) m/s
relative velocity: (800.0, 250.0, -150.0) m/s
Si velocity after reflection: (-253.8, -160.6, 116.3) m/s
Ge velocity after reflection: (546.2, 89.4, -33.7) m/s
Si kinetic energy before, after: 0.12519, 0.01510 eV
Ge kinetic energy before, after: 0.00565, 0.11574 eV
pair kinetic energy: 0.13083 eV
energy moved to hot slab: 0.11009 eV = 1.7638e-20 J
plain exchange, momentum error: (35632.0, 11135.0, -6681.0) u m/s
plain exchange, energy error: 0.19504 eV
counterexample Si, Ge before: 400.0, -200.0 m/s
counterexample Si, Ge after: -465.3, 134.7 m/s
counterexample Si energy before: 0.02329 eV
counterexample Ge energy before: 0.01506 eV
counterexample energy to hot slab: -0.00823 eV
cell side, length: 5, 40 nm
rough atom density: 47 per nm^3
atoms in cell: 47000
exchange interval: 0.5 ps
heat flux on each side: 7.055e+08 W/m^2
rough assumed conductivity: 2.0 W/(m K)
temperature gradient: 0.353 K/nm
hot-to-cold temperature drop: 7.06 K
plain exchange, cell heating rate: 32.1 K/ns
plain exchange, cell velocity kick: 0.0160 m/s
rough optical frequency: 15 THz
optical quantum / kT: 2.400 (no unit)
quantum/classical mode heat capacity: 0.632 (no unit)
time step: 1 fs
relative energy ripple of mode: 0.00222 (no unit)
rough phonon mean free path: 200 nm
free path / slab distance: 10.0 (no unit)
energy kick / kT: 4.26 (no unit)
chain atoms, atoms per slab: 64, 8
chain reflection attempts, skipped: 200, 0
chain reflection, relative energy drift: 3.16e-05
chain reflection, final momentum: -8.3e-14 reduced
chain pumped energy: 28.789 reduced
chain outflow / pumped energy: 0.9726 (no unit)
chain kT hot, cold: 0.3415, 0.0918 reduced
chain plain exchanges: 40
chain plain, relative energy drift: 0.253 (no unit)
chain plain, energy rise: 2.813 reduced
chain plain, summed energy formula: 2.813 reduced
chain plain, final momentum: 2.016 reduced
checks complete
```
